# Margin comments on the bounce resonance between opposite rf sheaths

**The annotated line.** In a symmetric discharge whose two sheaths move half a cycle out of phase, a collisionless electron that crosses the bulk length $L$ meets both sheaths at the same expansion phase when its normal speed is

$$v_k=\frac{\omega L}{(2k+1)\pi},\qquad k=0,1,2,\dots$$

**Conventions.** The electrodes are planar, at $x=0$ and $x=D$. The bulk is field-free, so the normal speed is constant during a crossing. Each sheath edge acts as a hard, moving wall that reflects electrons elastically. Its position oscillates sinusoidally with angular frequency $\omega=2\pi f$ and amplitude $a$ about a mean sheath width $s_0$. Each sheath has its own phase $\varphi$, with $\varphi=0$ at its fastest expansion. All crossing speeds exceed the largest edge speed $\omega a$.

## Comment 1, at "half a cycle out of phase"

**Problem 1.** Write down both edge positions. Does the bulk length $L$ depend on time?

**Solution.** With $\varphi_L=\omega t$ and $\varphi_R=\omega t+\pi$, the edges are at

$$x_L=s_0+a\sin\varphi_L,\qquad x_R=D-s_0-a\sin\varphi_R .$$

Each sheath expands into the bulk with velocity $u=\omega a\cos\varphi$, which is largest at $\varphi=0$. Since $\sin(\omega t+\pi)=-\sin\omega t$,

$$x_R-x_L=D-2s_0\equiv L .$$

The bulk shifts back and forth as a whole, and its length stays constant. This does not yet make $L$ the distance that an electron flies, because the electron leaves one edge and reaches the other at different times.

## Comment 2, at "the same expansion phase"

**Problem 2.** An electron leaves the left edge at phase $\varphi_L=\theta$ with normal speed $v$. For which $v$ does it reach the right edge at $\varphi_R=\theta$, up to whole cycles? When does the annotated line hold without approximation?

**Solution.** Let the flight last a time $\tau$. At departure the right sheath has phase $\theta+\pi$, so at arrival it has phase $\theta+\pi+\omega\tau$. Equal phases require $\pi+\omega\tau=2\pi m$ with integer $m$. Because $\tau>0$, $m$ starts at 1, and $m=k+1$ gives

$$\omega\tau=(2k+1)\pi,\qquad k=0,1,2,\dots$$

The crossing therefore lasts $k+\tfrac12$ rf periods. The half period makes up for the opposite motion of the sheaths.

The distance flown runs from the left edge at departure to the right edge at arrival. Both are displaced into the bulk by $a\sin\theta$, so the distance is $L-2a\sin\theta$, and

$$v_k(\theta)=\frac{\omega\,(L-2a\sin\theta)}{(2k+1)\pi}.$$

No earlier encounter interferes. Since $v>\omega a$, the electron outruns the left edge, and its distance to the right edge decreases steadily and vanishes once.

For $\theta=0$ the displacement is zero and $v_k(0)=v_k$. The annotated line thus holds for any amplitude that respects $v_k>\omega a$, provided that the common phase is that of fastest expansion. For a general phase it is the limit $a/L\to0$.

## Comment 3, at "meet both sheaths"

**Problem 3.** What does one encounter do to the normal speed and to the kinetic energy?

**Solution.** Take velocities as positive when they point from the sheath into the bulk. The electron arrives with $-v$, and the edge moves with $u$. In the frame of the edge the electron arrives with $-(v+u)$ and leaves with $v+u$. Back in the laboratory frame it leaves with

$$v'=v+2u .$$

The energy changes by

$$\Delta E=\tfrac12m_e\left[(v+2u)^2-v^2\right]=2m_e u\,(v+u).$$

An expanding sheath, $u>0$, gives energy. A retreating sheath with $-v<u<0$ takes energy.

## Comment 4, at the word "resonance"

**Problem 4.** Fix the speed $v$ of the crossing between two encounters, and let $a/L\to0$ at fixed $\chi=\omega L/v$. Add the two speed changes, and average their squared sum over uniformly distributed $\theta$. What is special about $v=v_k$?

**Solution.** In this limit the second encounter has phase $\theta+\chi+\pi$. The summed speed change is

$$\Delta v=2\omega a\left[\cos\theta+\cos(\theta+\chi+\pi)\right]
=4\omega a\,\sin\frac{\chi}{2}\,\sin\!\left(\theta+\frac{\chi}{2}\right).$$

The mean of $\sin^2$ over a cycle is $\tfrac12$, hence

$$\langle(\Delta v)^2\rangle=8\omega^2a^2\sin^2\frac{\chi}{2}.$$

This is largest at $\chi=(2k+1)\pi$, which is $v=v_k$. There it equals $8\omega^2a^2$. Two encounters with independent random phases would give $2\times2\omega^2a^2=4\omega^2a^2$, half as much. At $\chi=2\pi m$ with $m=1,2,\dots$ the two changes cancel.

At resonance $\Delta v=4\omega a\cos\theta$. Equal phases make the two changes add, and the common phase decides their sign: $\cos\theta>0$ means two gains, $\cos\theta<0$ two losses. The speed condition alone does not imply heating.

## Comment 5, at the speed itself

**Problem 5.** An electron leaves the left edge at phase 0 with speed $v_k$ and is reflected at the right edge. At which phase $\delta$ does it meet the left sheath again?

**Solution.** By Problem 2 it meets the right edge at phase 0, where $u=\omega a$. By Problem 3 it returns with speed $v_k+2\omega a$, so it is no longer at the resonant speed. Write the duration of the return flight as $[(2k+1)\pi+\delta]/\omega$. The left sheath then has phase $\delta$, up to whole cycles, and its edge is displaced into the bulk by $a\sin\delta$. Equating the two expressions for the distance gives

$$\frac{v_k+2\omega a}{\omega}\left[(2k+1)\pi+\delta\right]=L-a\sin\delta .$$

The left side minus the right side increases with $\delta$, because $v_k+2\omega a>\omega a$. At $\delta=0$ this difference is $2a(2k+1)\pi>0$, so the solution is unique and negative: the electron comes early. To first order in $a$, use $\omega L/v_k=(2k+1)\pi$ to obtain

$$\delta\simeq-2\pi^2(2k+1)^2\,\frac{a}{L}.$$

The slip grows as $(2k+1)^2$ in this order. The condition $v=v_k$ thus belongs to a single crossing, and $v$ in it is the speed after the reflection that starts this crossing.

## Comment 6, with numbers

**Problem 6.** A hydrogen reactor has a bulk of length $L=$ 3 cm and is driven at 27.12 MHz. Find the resonant speeds and energies for $k=0,1,2$. For an assumed edge amplitude $a=$ 0.2 mm, find also the energy gained at the right sheath and the slip $\delta$ of Problem 5. What does the hydrogen change?

**Solution.** With $\omega=2\pi f$ the resonance condition becomes

$$v_k=\frac{2fL}{2k+1},\qquad E_k=\tfrac12m_ev_k^2=\frac{E_0}{(2k+1)^2},$$

where $E_k$ is the energy of the normal motion. The gain at phase 0 is $\Delta E_k=2m_e\omega a\,(v_k+\omega a)$, and $\delta$ follows from the full equation of Problem 5.

| $k$ | $L/v_k$ (ns) | $v_k$ (m/s) | $E_k$ (eV) | $\Delta E_k$ (eV) | $\delta$ (rad) |
|---|---|---|---|---|---|
| 0 | 18.4 | 1.63 × 10⁶ | 7.53 | 0.644 | −0.124 |
| 1 | 55.3 | 5.42 × 10⁵ | 0.836 | 0.223 | −1.01 |
| 2 | 92.2 | 3.25 × 10⁵ | 0.301 | 0.139 | −2.68 |

The largest edge speed is $\omega a=$ 3.41 × 10⁴ m/s, below all three resonant speeds, as the conventions require. The first three number columns follow from $f$ and $L$; the last two are results of the model with the assumed amplitude.

The sign of $\cos\delta$ tells what happens when the electron returns to the left sheath. For $k=0$ and $k=1$ it is positive, and the electron gains speed again. For $k=2$ it is negative, and the electron loses speed there.

The gas does not appear in $v_k$. It enters through the premise of a collisionless crossing. Assume a pressure of 0.5 Pa, an ideal gas at 300 K, molecules at rest and a speed-independent collision cross section $\sigma=$ 10⁻¹⁹ m². The gas density is $n=p/(k_BT)$, and an electron that flies along the normal from phase 0 to phase 0 covers the distance $L$. It arrives without a collision with probability

$$P=e^{-n\sigma L}=\text{ }$$ 0.696.

In this model the fraction $P$ of the electrons launched at $v_k$ and phase 0 completes the resonant crossing. The fundamental resonance, $k=0$, lies at a normal speed of 1.63 × 10⁶ m/s, or 7.53 eV.